# Absolute Energy of a Polar Zincblende (111) Face from Triangular Wedges

## Two wedges and one subtraction

Take two long prisms cut from the same zincblende crystal. Each has a right-triangular cross-section with one polar (111) side and two sides whose surface energies are known. The larger prism is a grown copy of the smaller one: its sides are longer, but its three edges have the same atomic structure. Remove from each energy the bulk part and the two known sides. What is left, per unit prism length, is

$$R=\gamma_A L_A+\eta ,$$

where $\gamma_A$ is the unknown (111) surface energy, $L_A$ the length of that side, and $\eta$ the energy of the three edges. Since $\eta$ is the same in both prisms, it drops out of the difference:

$$\gamma_A=\frac{R_2-R_1}{L_{A,2}-L_{A,1}} .$$

In the example below, two such wedges have $R_1=-0.0959$ and $R_2=-0.1026$ eV/nm at $L_A=3.858$ and $4.409$ nm. The quotient is $-0.0067/0.551=-0.012$ eV/nm². With more than two sizes, the difference becomes the slope of a fitted line, and a systematic curvature of the points reveals a varying edge term, provided it exceeds the numerical errors. A slowly varying term can shift the slope while leaving little scatter.

The total energy of a slab cannot do this. A slab with a (111) face, called A, has the inequivalent face $(\bar1\bar1\bar1)$, called B, on its other side, so it yields the sum $\gamma_A+\gamma_B$ alone.

## Geometry

The example is a model of cubic GaN. Measure positions $(x,y,z)$ in units of $a/4$, with $a$ the cubic lattice constant. Ga atoms have even coordinates whose sum is divisible by 4; each N atom sits at a Ga position plus $(1,1,1)$. The wedge of integer size $m$ holds the atoms with

$$z\ge 1,\qquad x+y\ge 0,\qquad x+y+z\le 4m ,$$

and repeats along $[1\bar10]$ with the vector $(2,-2,0)$, of length $h=a/\sqrt2$. The outward normals of its sides are $(00\bar1)$, $(\bar1\bar10)$ and $(111)$. The last side is Ga-terminated, with one dangling bond per surface Ga.

Along $z$ the wedge spans $4m$ units, so $L_{110}=am$. Along $[110]$ the sum $x+y$ spans $4m$; the distance is this sum divided by $\sqrt2$, so $L_{001}=am/\sqrt2$. The hypotenuse is

$$L_A=\sqrt{a^2m^2+\tfrac12a^2m^2}=\sqrt{\tfrac32}\,a\,m .$$

These are nominal lengths; the base, for instance, lies at $z=1$ and not at $z=0$. A constant offset in a length changes $\eta$ but not the slope, so the value of $\eta$ belongs to this convention.

When $m$ grows by one, the upper edge moves by $(0,0,4)$ and the right-hand edge by $(2,2,0)$. Both are lattice translations, so the edge terminations repeat. Their energies are then constant once the edges are too far apart to interact, provided no long-range field is present.

## Grand potential and bond counting

Let $E$ be the total energy per period $h$, and $N_{Ga}$, $N_N$ the atom numbers. Equilibrium with the bulk requires $\mu_{Ga}+\mu_N=E_{pair}$, the bulk energy of one GaN pair.

Dangling bonds are closed by pseudo-hydrogen atoms, here called caps. A Ga atom brings 3 electrons to 4 bonds, or $3/4$ per bond, and N brings $5/4$. A full bond holds 2 electrons. The cap on Ga must therefore supply $2-3/4=5/4$ electron, and the cap on N must supply $3/4$. All bonding states are then filled and the facets are insulating.

The caps need chemical potentials. Take them from the tetrahedral molecules GaH$_4$ and NH$_4$ made with these same caps:

$$\mu_{H,X}=\tfrac14\,(E_{XH_4}-\mu_X),\qquad X=\text{Ga, N}.$$

With $H_X$ caps on species $X$, the grand potential is

$$\Omega=E-\sum_X N_X\mu_X-\tfrac14\sum_X H_X(E_{XH_4}-\mu_X).$$

Collect the terms in $\mu_X$; they are $-(N_X-H_X/4)\mu_X$. Now count the $B$ Ga–N bonds from either end. Each atom has four bonds, and each is either a Ga–N bond or a capped one, so $4N_X=B+H_X$ for both species. Thus $N_X-H_X/4=B/4$, and

$$\Omega=E-\tfrac14\left(B\,E_{pair}+H_{Ga}E_{GaH_4}+H_NE_{NH_4}\right).\tag{1}$$

The individual $\mu_{Ga}$ has gone: the energy of a fully capped face does not depend on growth conditions with this reference. Equation (1) also has a simple limit. If the total energy were a sum of fixed bond energies, then $E_{pair}$ and $E_{XH_4}$ would each be four bond energies, and $\Omega$ would vanish for every shape. The capped surface energies therefore measure departures from bond additivity. They may be small and of either sign; a negative value does not say that the crystal cleaves by itself.

Bare dangling bonds change the count. If $D_X$ is the number of dangling bonds on $X$, capped or bare, then $4N_{Ga}-D_{Ga}=4N_N-D_N$, hence

$$N_{Ga}-N_N=\tfrac14(D_{Ga}-D_N).\tag{2}$$

This assigns the stoichiometric excess to individual faces through their own dangling bonds.

## Why the side faces settle the answer

For insulating facets that are far apart,

$$\frac{\Omega(m)}h=\gamma_AL_A+\gamma_{110}L_{110}+\gamma_{001}L_{001}+\eta .\tag{3}$$

The outline is closed, so $\sum_iL_i\mathbf n_i=0$ for the outward unit normals. Consequently the replacement $\gamma_i\to\gamma_i+\mathbf c\cdot\mathbf n_i$, with any constant vector $\mathbf c$, changes the total by $\mathbf c\cdot\sum_iL_i\mathbf n_i=0$. Wedge energies by themselves cannot exclude such a shift. Symmetry does. A twofold rotation about $z$ carries $(110)$ into $(\bar1\bar10)$, and a fourfold rotation–reflection carries $(001)$ into $(00\bar1)$. Equal energies on these opposite faces force $\mathbf c$ to have no component along $[110]$ or $[001]$. Since $[111]$ lies in the plane of these two directions, $\gamma_A$ is fixed.

The same symmetries give the side energies from slabs with two equivalent faces of area $S$ each:

$$\gamma_{110},\ \gamma_{001}=\frac{\Omega_{slab}}{2S}.$$

The argument also shows where the method fails. In wurtzite no symmetry reverses the polar axis, so a vector $\mathbf c$ along it remains free. Energies of closed bodies then do not determine a separate (0001) surface energy.

An isosceles wedge offers a second case. Its conditions are $z\ge1$, $x+y+z\le4m$ and $-x-y+z\le4m$. It has two equivalent A faces, each of length $\sqrt{3/2}\,am$, and a base of length $\sqrt2\,am$. It needs no (110) energy.

## Pseudocode

```
input: sizes m, lattice constant a, one fixed energy method
E_pair       <- bulk, k mesh along [1-10] matched to the wedges
E_XH4        <- capped Ga and N molecules
g110, g001   <- Omega_slab / (2 * face area), capped slabs
for each m:
    select atoms by the three inequalities; cap dangling bonds
    check electron count, gap and dangling-bond balance
    Omega <- equation (1)
    R[m]  <- Omega/h - g110*a*m - g001*a*m/sqrt(2)
    L[m]  <- sqrt(3/2)*a*m
fit R = gamma_A*L + eta
inspect residuals and the second difference of E
gamma_B     <- Omega(capped 111 slab)/area - gamma_A
gamma_clean <- Omega(clean A, capped B slab)/area - gamma_B
```

## Model for the worked example

The energy method is an orthogonal nearest-neighbour tight-binding model with one $s$ and three $p$ orbitals per atom. The chosen on-site energies are 0 and 9 eV for Ga $s$ and $p$, and $-12$ and 1 eV for N. The hoppings are $ss\sigma=-1.9$, $sp\sigma=2.8$ (for both $s$–$p$ pairings), $pp\sigma=4.4$ and $pp\pi=-1.3$ eV. A cap is the $sp^3$ hybrid of the missing neighbour, with that hybrid's on-site energy and hopping. Atoms stay at ideal positions, and charges are not made self-consistent.

The total energy is twice the sum of occupied levels plus a repulsion $u$ for every bond, caps included. In (1) the repulsion contributes $u(B+H)-\frac14(4uB+4uH)=0$, with $H=H_{Ga}+H_N$, so capped energies do not depend on $u$. Clean faces do. The value $u=5.016$ eV is set by requiring 10 eV/nm² for the clean, unrelaxed (110) face.

With $a=0.45$ nm, $h=0.3182$ nm. The side energies are $\gamma_{110}=0.0056$ and $\gamma_{001}=0.0666$ eV/nm² on an $8\times12$ k mesh. A $16\times16$ mesh lowers $\gamma_{001}$ by 0.0001 eV/nm²; with the wedge and bulk meshes refined alike, $\gamma_A$ and $\eta$ below keep their digits. For $m=8$,

$$R=0.0871-0.0056(3.600)-0.0666(2.546)=-0.1026\ \text{eV/nm}.$$

The line through $m=4$ to $8$ gives

$$\gamma_A=-0.0120\ \text{eV/nm}^2,\qquad \eta=-0.0495\ \text{eV/nm},$$

with a largest residual of $3\times10^{-6}$ eV/nm. The points thus show no curvature above that level. A drift of the edge term linear in $L_A$ would be hidden in the slope; the separate determination below tests for it. Dividing the largest wedge's $R$ by its length, without a fit, gives $-0.0233$ eV/nm². The error is $\eta/L_A=-0.0495/4.409=-0.0112$ eV/nm², nearly as large as $\gamma_A$ itself.

## A road without wedges

The model permits a separate determination of $\gamma_A$. Let $\varepsilon_n$ be the occupied levels and $c_{\nu n}$ their orbital amplitudes. The band energy divides among atoms as

$$E_i=2\sum_n\varepsilon_n\sum_{\nu\in i}|c_{\nu n}|^2 ,$$

because the amplitudes of each state are normalized. Deep inside a slab $E_i$ tends to its bulk value, $e_{Ga}$ or $e_N$.

The repulsion must be divided too. For $N$ host atoms with $D$ dangling bonds, of which $H$ are capped, the number of bonds is $(4N-D)/2+H$. The repulsion is thus $2u$ per host atom, minus $u/2$ per dangling bond, plus $u$ per cap. Define $w=e_{Ga}+2u-\mu_{Ga}$. Since $e_{Ga}+e_N+4u=E_{pair}$, the corresponding quantity for N is $-w$. The bulk references therefore add up to $w(N_{Ga}-N_N)$, and by (2) each Ga dangling bond carries $w/4$. For one surface cell of area $S_1$ on the capped A face,

$$\gamma_AS_1=\sum_{i\in top}(E_i-e_i)+E_{cap}+u-\mu_{H,Ga}+\frac w4-\frac u2 .\tag{4}$$

Equation (4) gives $-0.0113$ eV/nm², and the isosceles wedges give $-0.0121$. The tests required agreement with (4) within 0.05 eV/nm², which is wider than $\gamma_A$ itself. The evidence therefore lies in the printed differences, below 0.001 eV/nm². The remaining difference comes mainly from the slab thickness and k mesh used in (4): with 12 Ga–N double layers instead of 8, and $16\times18$ instead of $8\times12$ wave vectors, (4) gives $-0.0120$ eV/nm².

The two wedge shapes are not fully independent. From (3), errors in the side energies shift the right-wedge result by

$$\delta\gamma_A=-\sqrt{\tfrac23}\,\delta\gamma_{110}-\frac1{\sqrt3}\,\delta\gamma_{001}.$$

For the isosceles wedge the (001) coefficient is $-\sqrt2/(2\sqrt{3/2})=-1/\sqrt3$, the same. Agreement between the shapes can expose an error in $\gamma_{110}$, but not one in $\gamma_{001}$. Equation (4) uses neither.

## From the capped face to a clean one

The capped A/B slab gives $\gamma_A+\gamma_B=0.0286$ eV/nm², hence $\gamma_B=0.0286+0.0120=0.0406$ eV/nm². This value can now be subtracted from any slab with the same capped B face.

Consider a clean A face with one Ga vacancy per $2\times2$ cell. Three surface Ga atoms remain, each with one dangling bond. The vacancy leaves three N atoms beneath it with one dangling bond each. These six bonds hold $3(3/4)+3(5/4)=6$ electrons, enough, in ideal electron counting, to fill the three N orbitals and leave the three Ga orbitals empty. Mixing with neighbouring orbitals makes these occupations approximate. The computed gap is 3.19 eV on the sampled wave vectors, which miss the zone centre, and 3.06 eV on a $6\times6$ mesh that contains it; the face is insulating in this model. By (2) the face has no stoichiometric excess, so its energy is independent of $\mu_{Ga}$. The cap references cancel between the slabs. The result is

$$\gamma_{clean}=\frac{\Omega_{vac}}{S}-\gamma_B=12.39\ \text{eV/nm}^2=1.99\ \text{J/m}^2 ,$$

with $S=0.3507$ nm². The local road, with $-u/2$ for each of the six bare bonds, gives 12.40 eV/nm².

Six bare dangling bonds equal three broken bonds, so the cost is $12.39\times0.3507/3=1.45$ eV per broken bond. The clean (110) face has one broken bond per cell of area $ah=0.1432$ nm², or 1.43 eV. In this model the two clean energies thus follow the number of broken bonds to about 1%; their common scale was set through $u$. The polar splitting is small beside this. Assigning half the slab sum to $\gamma_B$ would move $\gamma_{clean}$ by $0.0406-0.0143=0.026$ eV/nm², or 0.2%. That smallness belongs to these caps and this model, and another method need not share it.

## Cost and stability

The computed wedges contain 40, 60, 84, 112 and 144 atoms, which is $2m(m+1)$. Dense diagonalization costs the cube of the matrix size, so the time grows as $m^6$ and the storage as $m^4$ at large $m$. Several moderate sizes are therefore cheaper than one very large wedge, and they also reveal $\eta$.

The most dangerous input is $E_{pair}$, because the number of pairs grows quadratically. Suppose it is too high by $\delta$, with the side energies and the cap chemical potentials $\mu_{H,X}$ held fixed. Then $R$ changes by $-\delta\,m(m+1)/h$, since $N_{Ga}=N_N=m(m+1)$. (If the molecular energies in (1) are held fixed instead, $B/4=m(m+1)-\frac34m$ takes the place of $m(m+1)$, and the shift below is about 6% smaller.) For equally spaced sizes with mean $\bar m$, the fitted slope of $m^2+m$ against $m$ is $2\bar m+1$, here 13. Hence

$$\delta\gamma_A=-\frac{(2\bar m+1)\,\delta}{h\sqrt{3/2}\,a}
=-\frac{13\times0.010}{0.3182\times0.5511}=-0.74\ \text{eV/nm}^2$$

for $\delta=10$ meV. This is some sixty times $|\gamma_A|$, and 6% of the clean energy. If the side energies are instead computed with the same wrong $E_{pair}$, as in the pseudocode, the shift depends on the thickness of their slabs. With the slabs used here and fixed molecular energies it is $-0.14$ eV/nm²; thicker slabs can reverse its sign. The safeguard is the second difference of $E$ in $m$: linear and constant terms vanish, and division by the second difference of the pair number must return $E_{pair}$. Here both routes give $-28.3781$ eV. Four decimals are not enough for so small a $\gamma_A$: by the formula above, 0.05 meV in $E_{pair}$ is worth 0.004 eV/nm². The fit residual is the sharper test. For five equally spaced sizes an error $\delta$ leaves a largest residual of $2\delta/h$, so $3\times10^{-6}$ eV/nm corresponds to $\delta\approx5\times10^{-7}$ eV.

Random errors are milder. If each wedge energy has an independent error $s$, the slope error is $s/\bigl(h\sqrt{\sum(L_A-\bar L_A)^2}\bigr)$. Five points spaced by 0.551 nm give a root of $\sqrt{10}\times0.551=1.74$ nm. An error of 1 meV per wedge then produces about 0.002 eV/nm².

## When the edge term is not constant

Partly filled surface bands break the assumptions behind (3), since charge can pass between facets. A bare, ideal Ga-terminated face has $3/4$ electron per surface Ga left over once the bonding states are filled. These electrons partly fill the next bands, so the face is such a case. The gap should be checked for every wedge; the smallest here is 3.94 eV on the sampled wave vectors, which miss $k=0$. With the zone centre and zone edge included, the $m=8$ right wedge has 3.72 eV.

If the atoms relax, surface stress creates a long-range field. Let both facets at an edge of interior angle $\alpha$ have surface stress $\tau$. They pull the edge inward with force $F=2\tau\cos(\alpha/2)$ per unit length. For an isotropic solid of plane modulus $E'$, the radial stress at distance $r$ and angle $\theta$ from the bisector has magnitude

$$\sigma_r=\frac{2F\cos\theta}{(\alpha+\sin\alpha)r}.$$

Its prefactor follows from force balance, because $\int_{-\alpha/2}^{\alpha/2}\cos^2\theta\,d\theta=(\alpha+\sin\alpha)/2$. Integrating $\sigma_r^2/(2E')$ over the area from an atomic radius $r_0$ to $L$ gives the stored energy

$$\frac{F^2}{E'(\alpha+\sin\alpha)}\ln\frac L{r_0}.$$

At equilibrium under constant load the total energy falls by this amount. With rough values of 1 N/m and 300 GPa, the three edges together have a coefficient of 0.117 eV/nm. Fitting a line to this logarithm over the present sizes biases the slope by 0.036 eV/nm² in size. That is three times $|\gamma_A|$, but 0.3% of the clean energy. Wedges held at ideal positions, as here, avoid the term.

A potential difference $\Delta\phi$ between facets has a similar effect. Treat the interior as an equipotential. Outside, across the angle $\beta=2\pi-\alpha$, the field is $\Delta\phi/(\beta r)$, and its energy is $\varepsilon_0\Delta\phi^2\ln(L/r_0)/(2\beta)$. Taking 1 V at every edge gives a slope bias of about 0.005 eV/nm². Three facets cannot all differ pairwise by 1 V, so this is a rough size and not a prediction.

## The model beside real GaN

The lattice constant and the gap of 3.35 eV are close to those of cubic GaN. The cohesion is not: the model gives 16.4 eV per pair, against roughly 9 eV for the real crystal. A different $u$ would not cure this. With four bonds per pair, matching 9 eV requires raising $u$ by about 1.84 eV, which lowers the cost of each broken bond by the same amount. That exceeds the 1.43 eV found for the clean (110) face, whose energy would become negative. One constant repulsion per bond cannot describe both quantities here. A second broken assumption at the clean face is the frozen, non-self-consistent surface. If each of the three surface Ga atoms relaxes by 0.03 nm to the minimum of a harmonic well set by a 30 meV phonon, the gain is 5.8 eV/nm², about half the computed energy. An on-site repulsion of 8 eV acting on the model's charge changes, which reach 0.34 electron, would cost 7.4 eV/nm² before charges readjust and neighbours screen them. At a growth temperature of 1100 K, a 20% softening of the 18 vibrations of the six undercoordinated atoms per cell lowers the free energy by about 1.1 eV/nm². These estimates rest on rough inputs and should not be added as corrections. They show that 1.99 J/m² is a result for the stated model, not a prediction for GaN. For a material prediction, the same subtraction should be fed with self-consistent energies and a relaxed clean face; the numerical output below gives the model data in full.

## Numbers as computed

```
lattice constant a: 0.450 nm
wedge period h: 0.3182 nm
bulk gap at zone centre: 3.348 eV
repulsion per bond: 5.016 eV
bulk energy per pair: -28.3781 eV
cohesion per pair in the model: 16.378 eV
clean (110) energy, input: 10.0 eV/nm^2
passivated (110) side energy: 0.0056 eV/nm^2
passivated (001) side energy: 0.0666 eV/nm^2
m, atoms, L111 (nm), Omega/h (eV/nm), minus sides (eV/nm):
  4   40 2.2045 0.0188 -0.0760
  5   60 2.7557 0.0359 -0.0826
  6   84 3.3068 0.0530 -0.0893
  7  112 3.8579 0.0700 -0.0959
  8  144 4.4091 0.0871 -0.1026
gamma_A, slope of right wedges: -0.0120 eV/nm^2
edge energy, intercept: -0.0495 eV/nm
largest fit residual: 0.000003 eV/nm
gamma_A from last two sizes: -0.0121 eV/nm^2
gamma_A from isosceles wedges: -0.0121 eV/nm^2
gamma_A from local slab energies: -0.0113 eV/nm^2
largest wedge alone, no fit: -0.0233 eV/nm^2
pair energy from wedge 2nd difference: -28.3781 eV
slope shift if pair energy is 10 meV high: -0.741 eV/nm^2
smallest wedge gap: 3.935 eV
gamma_A + gamma_B from slab: 0.0286 eV/nm^2
gamma_B passivated: 0.0406 eV/nm^2
2x2 cell area: 0.3507 nm^2
clean vacancy-slab gap: 3.191 eV
clean 2x2 vacancy (111)A energy: 12.394 eV/nm^2
same, in SI: 1.986 J/m^2
same, from local energies: 12.396 eV/nm^2
Neglected effects, sizes from rough inputs:
  inputs: Ga shift 0.03 nm, phonon 30 meV, U 8 eV
  inputs: T 1100 K, surface/bulk frequency 0.8
  inputs: stress 1 N/m, modulus 300 GPa, dphi 1 V
  relaxation gain, clean face: 5.8 eV/nm^2
  on-site charging, clean face: 7.36 eV/nm^2
  largest atomic charge change: 0.343 electrons
  vibrational free energy: -1.09 eV/nm^2
  elastic log coefficient: 0.117 eV/nm
  elastic log bias of slope, size: 0.036 eV/nm^2
  contact-field log coefficient: 0.016 eV/nm
  contact-field log bias, size: 0.005 eV/nm^2
```
